# Why tunnelling alone does not give a transistor a steep swing

**Q:** Below threshold, the current of an ordinary transistor is carried by electrons thermally excited over a barrier, so its turn-on is tied to \(kT\). In a tunnel transistor the electrons go through the barrier. No thermal excitation is needed, so the thermionic limit cannot apply and the device must switch more steeply. Where could that fail?

**A:** It fails at "must". The ordinary limit does not carry over, but removing one limit does not tell us what replaces it. Start with what steepness measures. The swing is the gate voltage needed to change the current tenfold,
\[
S=\frac{dV_G}{d\log_{10}I}.
\]
Let \(\Delta\) be the energy that the gate moves, counted positive in the direction that turns the device on, and let \(e>0\). Define the gate coupling as \(\eta=d\Delta/d(eV_G)\). Since \(\log_{10}I=\ln I/\ln10\), the chain rule gives
\[
S=\frac{\ln 10}{e\,\eta\;d\ln I/d\Delta}.
\]
A steep device needs a large logarithmic slope \(d\ln I/d\Delta\) and an \(\eta\) close to one. The word "tunnelling" fixes neither.

**Q:** How does the thermionic limit come out of that formula?

**A:** Let the source Fermi level be \(\mu_S\) and the barrier top \(E_b\), several \(kT\) above it. With a drain bias of many \(kT\), return flow is negligible, and
\[
I\propto\int_{E_b}^{\infty}e^{-(E-\mu_S)/kT}\,dE=kT\,e^{-(E_b-\mu_S)/kT}.
\]
The gate lowers the barrier, \(dE_b=-d\Delta\), so \(d\ln I/d\Delta=1/kT\) and
\[
S_{\rm th}=\frac{\ln10\;kT}{e\,\eta}.
\]
At 300 K, \(kT=25.85\) meV. For \(\eta=1\) this gives \(2.303\times25.85=59.5\) mV per decade, which I shall call the ideal thermionic limit.

**Q:** A tunnelling probability is exponential too. The gate strengthens the junction field, the barrier gets thinner, and the current shoots up. Isn't that the steepness?

**A:** Let us calculate it. Now \(\Delta\) is the overlap: the source valence edge minus the channel conduction edge. Positive \(\Delta\) means that filled valence states in the source face empty conduction states in the channel. I measure energy from the source valence edge.

Inside the gap I use a two-band model. With \(u\) the energy above the local valence edge, \(E_g\) the gap and \(v\) the band velocity parameter,
\[
\left(u-\tfrac12E_g\right)^2=\tfrac14E_g^2+\hbar^2v^2k^2 .
\]
Expanding the square gives \(\hbar^2v^2k^2=-u(E_g-u)\). In the gap \(k=i\kappa\), so \(\kappa^2=u(E_g-u)/(\hbar^2v^2)\). Just above the conduction edge, \(u=E_g+\epsilon\) and \(k^2\simeq E_g\epsilon/(\hbar^2v^2)\). Setting this equal to \(2m\epsilon/\hbar^2\), with \(m\) the band-edge mass, gives \(v^2=E_g/2m\). Therefore
\[
\kappa(u)=\frac1\hbar\sqrt{\frac{2m\,u(E_g-u)}{E_g}} .
\]

The bands bend by \(E_g+\Delta\) between source and channel. Take the bending to be uniform over a length \(\lambda\), so that \(dx=\lambda\,du/(E_g+\Delta)\). An electron with energy inside the overlap crosses the whole gap, from \(u=0\) to \(u=E_g\). Its transmission is \(T=e^{-\theta}\), with the prefactor taken as one, and
\[
\theta=2\int\kappa\,dx=\frac{2\lambda}{\hbar(E_g+\Delta)}\sqrt{\frac{2m}{E_g}}\int_0^{E_g}\!\sqrt{u(E_g-u)}\,du .
\]
The last integral is the area of a half disc of radius \(E_g/2\), which is \(\pi E_g^2/8\). Hence
\[
\theta=\theta_0\frac{E_g}{E_g+\Delta},\qquad
\theta_0=\frac{\pi\lambda\sqrt{2mE_g}}{4\hbar}.
\]
The energy of the electron has dropped out of the exponent, because in a uniform field it shifts the path without changing its length. Taking the prefactor as one neglects the matching of the wave where the field ends. The true prefactor vanishes at the band edges and can exceed one in the middle of the overlap, so the currents below are good to a factor of order one.

**Q:** And the steepness from barrier thinning?

**A:** Differentiate \(\ln T=-\theta\):
\[
\frac{d\ln T}{d\Delta}=\frac{\theta_0E_g}{(E_g+\Delta)^2}.
\]
This is largest at opening, \(\Delta=0\), where it equals \(\theta_0/E_g\). To beat \(1/kT\) there, it needs
\[
\theta_0>\frac{E_g}{kT},\qquad\text{that is}\qquad T<e^{-E_g/kT}.
\]
For a gap of many \(kT\), barrier thinning is steeper than thermal emission only when the junction hardly transmits.

Take round model parameters: \(E_g=0.5\) eV, \(m=0.05\) electron masses and \(\lambda=10\) nm. They give \(\theta_0=6.36\) and a transmission at opening of \(e^{-6.36}=1.7\times10^{-3}\). If barrier thinning were the sole effect of the gate, the swing at \(\eta=1\) would be
\[
\frac{\ln10\,E_g}{e\,\theta_0}=\frac{2.303\times500}{6.36}\ \text{mV}=181\ \text{mV per decade},
\]
three times the ideal thermionic limit. Matching that limit needs \(\theta_0=500/25.85=19.3\). Since \(\theta_0\) is proportional to \(\lambda\), the junction must be 30 nm long, and its transmission is then \(4\times10^{-9}\).

**Q:** Then how can a tunnel transistor ever be steep?

**A:** Through the band edges. Take the channel to be long enough that direct tunnelling from source to drain is negligible. With sharp edges, no tunnelling current then crosses the source junction for \(\Delta\le0\). Two other currents are left out. One is thermal flow over the whole gap, a floor of order \((2e/h)\,kT\,e^{-E_g/kT}\) when the source Fermi level is at the valence edge, about 10 fA per mode here. The other is tunnelling at the drain junction, which opens once the channel valence edge rises above the drain conduction edge. For \(\Delta>0\), electrons between \(E=-\Delta\) and \(E=0\) can cross. For one spin-degenerate mode,
\[
I_0(\Delta)=\frac{2e}{h}\,T(\Delta)\int_{-\Delta}^{0}\left[f_S(E)-f_D(E)\right]dE ,
\]
where \(f_S\) and \(f_D\) are the Fermi functions of source and drain. Write \(w(E)=f_S(E)-f_D(E)\). Raising \(\Delta\) extends the lower limit of the integral, so
\[
\frac{d\ln I_0}{d\Delta}=\frac{\theta_0E_g}{(E_g+\Delta)^2}+\frac{w(-\Delta)}{\int_{-\Delta}^{0}w\,dE}.
\]
The first term is barrier thinning. The second is the opening of the energy window. For small \(\Delta\) the integral is about \(w(0)\Delta\), so the second term tends to \(1/\Delta\) and diverges. The swing therefore starts at zero, as \(S\simeq\ln10\,\Delta/(e\eta)\).

The gap removes the electrons in the thermal tail of the source up to the source conduction edge: in that range there are no source states for them to occupy. This energy filter makes the turn-on abrupt. Tunnelling lets current pass through the filter.

**Q:** So with sharp edges I am right after all, even if for the wrong reason?

**A:** Near opening, yes, but the response becomes less steep as the window widens. Put the source Fermi level at the valence edge, the drain 0.3 V away, and keep 300 K and \(\eta=1\). The formula gives 2.3 mV per decade at an overlap of 1 meV, 19 at 10 meV and 111 at 100 meV. Solving numerically for the overlap at which the swing equals 59.5 mV per decade gives 44 meV. These numbers rest on the unit prefactor. Reflection at the ends of the junction would make the swing near opening smaller still and move the crossing, but the swing would still rise past the limit as the window widens. At 100 meV the current is 32 nA per mode, and by then the device responds less steeply than the thermionic limit. A very small swing at one gate voltage does not describe the whole turn-on.

**Q:** Real band edges are not perfectly sharp. Surely a little blurring only rounds the corner?

**A:** It replaces the zero current below opening by a tail, and that tail then sets the swing. Here is a definite model. Disorder shifts the channel bands by an amount that differs from region to region. Both band edges move together, so the gap stays the same. In each region the conduction edge lies below its nominal position by \(\delta\ge0\), with probability density
\[
P(\delta)=\frac1U e^{-\delta/U}.
\]
The energy \(U\) measures the width of the band tail. I assume that each region is large enough to have its own edge, that the regions conduct in parallel, that electrons reaching them empty quickly into the drain, and that the source edge stays sharp. A region shifted by \(\delta\) has local overlap \(\Delta+\delta\), so the mean current per mode is
\[
I(\Delta)=\int_0^\infty\frac{d\delta}{U}\,e^{-\delta/U}I_0(\Delta+\delta).
\]
The integral converges: \(T\le1\) and \(w\le1\), so \(I_0\) grows no faster than linearly.

**Q:** The answer must still depend on the mass, the gap and the junction length, since \(I_0\) does.

**A:** The size of the current does. For the slope, substitute \(y=\Delta+\delta\):
\[
I(\Delta)=\frac{e^{\Delta/U}}{U}\int_\Delta^\infty e^{-y/U}I_0(y)\,dy .
\]
Now differentiate. The prefactor contributes \(I/U\). The lower limit contributes \(-(e^{\Delta/U}/U)\,e^{-\Delta/U}I_0(\Delta)=-I_0(\Delta)/U\). Together,
\[
\frac{dI}{d\Delta}=\frac{I-I_0(\Delta)}{U},\qquad
\frac{d\ln I}{d\Delta}=\frac1U\left(1-\frac{I_0(\Delta)}{I(\Delta)}\right).
\]
Since \(I_0\ge0\), the slope cannot exceed \(1/U\). Wherever the current rises with \(\Delta\),
\[
S\ge\frac{\ln10\;U}{e\,\eta},
\]
with equality for \(\Delta\le0\), where \(I_0(\Delta)=0\). There the current is \(I(0)e^{\Delta/U}\). The mass, gap, junction length and source occupation enter through \(I(0)\) alone and cancel from the swing.

**Q:** Why does barrier thinning disappear so completely? The gate still changes the field.

**A:** Below opening, the current comes from the few regions whose local overlap is already positive. When the gate raises \(\Delta\), each of those regions does conduct better. But the exponential distribution has the same shape from any starting point. The conducting regions therefore always have the same distribution of local overlaps, and the average current through one of them stays fixed. What changes is their number, in proportion to \(e^{\Delta/U}\).

**Q:** What does this do to the numbers?

**A:** For \(U=20\) meV and \(\eta=1\), the tail swing is \(2.303\times20=46\) mV per decade, which is still better than 59.5. For \(U=35\) meV it is \(2.303\times35=81\) mV per decade. Because of the bound, that second device is nowhere steeper than the ideal thermionic limit, although all its current tunnels.

The currents, found by integrating the average numerically, show the same thing. Between overlaps of \(-100\) meV and zero, the device with \(U=20\) meV goes from 0.0205 to 3.05 nA per mode, a factor of \(e^{100/20}=e^5\approx148\). With \(U=35\) meV it goes from 0.493 to 8.58 nA, a factor of 17. The wider tail gives more current at opening because it includes more regions with a large local overlap, but it switches off poorly.

Above opening the tail still matters. At \(\Delta=100\) meV the device with \(U=20\) meV has a swing of 132 mV per decade, against 111 for sharp edges. The slope formula then gives \(I_0/I=1-46/132=0.65\). So at that overlap the disordered device carries about one and a half times the sharp-edge current, with a flatter response.

**Q:** Then cool it. The thermionic limit is proportional to temperature, and tunnelling should benefit as well.

**A:** The thermionic limit falls to 29.8 mV per decade at 150 K. The tail swing for \(U=35\) meV stays at 81, provided that \(U\) and \(\eta\) do not change on cooling. Temperature enters \(I_0\) through the Fermi functions, and \(I_0\) affects just the prefactor in the tail. Relative to the thermionic limit, cooling makes this device look worse.

**Q:** Does every kind of disorder give such a constant swing?

**A:** No, the exponential form matters. Take instead \(P(\delta)\propto e^{-\delta^2/2\sigma^2}\) for \(\delta\ge0\). For \(\Delta<0\), write \(I=\int_0^\infty P(y-\Delta)I_0(y)\,dy\). Differentiating \(P\) with respect to \(\Delta\) gives \(-P'(\delta)=(\delta/\sigma^2)P(\delta)\), with \(\delta=y-\Delta\). Thus
\[
\frac{d\ln I}{d\Delta}=\frac{\langle\delta\rangle}{\sigma^2},
\]
where \(\langle\delta\rangle\) is the mean shift weighted by the current. Conducting regions need \(\delta>|\Delta|\), so \(\langle\delta\rangle\) exceeds \(|\Delta|\), and the slope becomes large far below opening. For \(\sigma=40\) meV and \(\eta=1\), numerical averaging gives 41 mV per decade at \(\Delta=-50\) meV and 22 at \(-150\) meV. Both beat the thermionic limit at 300 K. A little further below opening the tail current sinks to the thermal floor and the steepness is lost. Band tails can spoil the swing; whether they do depends on their shape and width.

**Q:** Suppose I get a good material with \(U=20\) meV. Then I am safely below the limit?

**A:** Only if the gate moves the channel efficiently. Consider a thin channel layer between a gate oxide and a thicker back oxide, with electron traps at the gate-oxide interface. The far side of the back oxide is held at a fixed potential. Let \(\psi\) be the interface potential, and take the conducting states to lie close to the interface, so that their energy follows \(\psi\). States spread through the layer would follow the gate slightly less. Measure \(\psi\) and \(V_G\) from their values at opening, so that \(\Delta=e\psi\), and let \(N_t\) be the added trapped electrons per area. Neglect mobile charge in the channel. Gauss's law at the interface reads
\[
C_{\rm ox}(V_G-\psi)-C_b\psi=eN_t(\psi).
\]
Here \(C_{\rm ox}\) is the gate-oxide capacitance per area, and \(C_b\) is that of the channel layer and back oxide in series,
\[
\frac1{C_b}=\frac{t_s}{\varepsilon_s}+\frac{t_b}{\varepsilon_b},
\]
with \(t\) the thicknesses, \(\varepsilon\) the permittivities, and the labels \(s\) and \(b\) for the channel layer and back oxide.

Let the traps have a constant density \(D_{it}\) per area and energy across the channel gap, and let the drain Fermi level fill them. This assumes that the traps exchange charge with drain electrons alone, and it gives the full trap response. If they also emit holes that leave into the source, and the drain level lies below the channel midgap as it does here, their filling steps near midgap and moves with the bands, and the response is much weaker. Up to a constant,
\[
N_t=D_{it}\int_{-e\psi-E_g}^{-e\psi}f_D(E)\,dE .
\]
Differentiating both limits gives
\[
\frac{dN_t}{d\psi}=eD_{it}\left[f_D(-e\psi-E_g)-f_D(-e\psi)\right]\simeq eD_{it},
\]
because near opening the Fermi level lies many \(kT\) from both gap edges, so the first occupation is nearly one and the second nearly zero. At opening it lies 0.3 eV below the conduction edge and 0.2 eV above the valence edge.

Now differentiate Gauss's law with respect to \(V_G\) and collect the terms in \(d\psi/dV_G\):
\[
\eta=\frac{d\psi}{dV_G}=\frac{C_{\rm ox}}{C_{\rm ox}+C_b+C_{it}},\qquad C_{it}=e^2D_{it}.
\]
Charge stored in the traps uses up part of the gate voltage.

**Q:** Is the loss large enough to matter?

**A:** Take a 3 nm gate oxide, an 8 nm channel layer and a 20 nm back oxide, with relative permittivities 4, 15 and 4. In microfarads per square centimetre, \(C_{\rm ox}=1.181\) and \(C_b=0.160\). A trap density of \(5\times10^{12}\) per cm² per eV adds \(C_{it}=0.801\). Without traps,
\[
\eta=\frac{1.181}{1.181+0.160}=0.88,\qquad S=\frac{46.05}{0.881}=52\ \text{mV per decade}.
\]
With traps,
\[
\eta=\frac{1.181}{1.181+0.160+0.801}=0.55,\qquad S=\frac{46.05}{0.551}=84\ \text{mV per decade}.
\]
The tunnel junction and its band tail are the same in both cases. With traps that respond in full, the gate alone has moved the device from below the ideal limit to above it. Traps whose filling moves with the bands would cost far less.

Comparing \(\ln10\,U/(e\eta)\) with \(\ln10\,kT/e\) gives the condition for a tail swing above the ideal thermionic limit:
\[
U>\eta\,kT .
\]
With the trapped gate, the largest tolerable \(U\) is \(0.551\times25.85=14\) meV, so 20 meV is too much.

**Q:** But an ordinary transistor would suffer from that gate too. Isn't it unfair to compare with 59.5?

**A:** It depends on the question. Against the ideal limit, the trapped tunnel device has lost. Against a barrier-controlled transistor with a sharp barrier edge and the same coupling, \(\eta\) cancels from the ratio:
\[
\frac{S_{\rm tunnel}}{S_{\rm th}}=\frac{U}{kT}\qquad(\Delta\le0).
\]
On the trapped gate the ordinary device has \(59.5/0.551=108\) mV per decade, so the tunnel device at 84 is still the steeper of the two. Poor coupling can push a tunnel transistor above the ideal limit, but it does not make it worse than its thermionic counterpart on the same gate. Below opening, in this model, that takes a tail with \(U>kT\). Above opening even a sharp-edged tunnel device can be the less steep of the two, as the 111 mV per decade at 100 meV of overlap showed.

**Q:** How far can I trust the condition \(U>\eta kT\) outside this model?

**A:** It rests on an exponential tail made by rigid shifts of the channel bands, elastic tunnelling, and fast emptying into the drain. If disorder narrows the gap instead, the tunnelling exponent depends on \(\delta\) and \(\Delta\) separately, and \(U\) alone no longer fixes the swing. If the source edge also fluctuates, or if electrons need thermal help to leave the tail states, the average has to be set up again. Leakage through traps in the junction, tunnelling assisted by phonons, and a drain that shifts the channel potential are left out as well. So are the thermal floor and tunnelling at the drain junction. With a 0.5 eV gap, a 0.3 V drain and the drain conduction edge at its Fermi level, the latter opens at \(\Delta=-0.2\) eV, so the tail swings apply only above that overlap and above the floor. Above opening, mobile charge can change \(\eta\), and the bound must then use its local value.

**Q:** Then I should not ask whether the carriers tunnel, but how sharply the overlap switches the available states and how much of the gate voltage reaches that overlap.

**A:** Yes. And ask it over the whole range of current that the switch must cover. The sharp-edged device here responds less steeply than the ideal limit beyond 44 meV of overlap. Yet with \(\eta=1\) its current rises from zero to 32 nA per mode within 100 mV of gate voltage, so the last four decades of that rise take at most 25 mV each on average.
